# Why Small Guinier–Preston Zones Can Raise an Alloy's Resistivity: a program that tests the result

```python
"""Resistivity of solute gathered in coherent fcc zones, relative to random solution.
Claim under test: in a trivalent fcc free-electron metal with weak contact scatterers,
treated in the Born approximation at fixed b, the resistivity first rises and then falls
as zones grow. The rise comes from interference at large momentum transfer, the fall from
uneven scattering over the Fermi sphere. At the U set below, multiple scattering within a
zone is not negligible: it removes the rise of the 13-atom zone with the cold background.
Symbols: a lattice constant, kF Fermi wavevector, Q = 2 kF, n atoms per zone,
U contact strength per atomic volume, b background in units of the random-solute value.
Lengths inside the scattering functions are in units of a, wavevectors in 1/a.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import spherical_jn

a = 0.405e-9
valence = 3
fraction = 0.04
U = 0.7 * sc.e
cold_background = 0.3e-8      # ohm m, rough
warm_background = 2.7e-8      # ohm m, rough
host_gap_potential = 0.5 * sc.e   # rough Fourier component of the host lattice potential
kF = (12 * np.pi**2 * valence) ** (1 / 3)
kF_mono = (12 * np.pi**2) ** (1 / 3)
volume = 0.25                 # atomic volume in a^3


def pair_term(X):
    """Transport-weighted interference of two contact scatterers, X = Q r."""
    return 4 * ((2 - X**2) * np.cos(X) + 2 * X * np.sin(X) - 2) / X**4


def fcc_sites(m, octant=False):
    """fcc sites within radius sqrt(m/2) of an atom."""
    top = int(np.sqrt(2 * m)) + 1
    axis = np.arange(0 if octant else -top, top + 1)
    h = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
    keep = (h.sum(axis=1) % 2 == 0) & ((h**2).sum(axis=1) <= 2 * m)
    return h[keep] / 2


def distances(sites):
    i, j = np.triu_indices(len(sites), 1)
    return np.linalg.norm(sites[i] - sites[j], axis=1)


def uniform_response(sites, k):
    return 1 + 2 * pair_term(2 * k * distances(sites)).sum() / len(sites)


def boltzmann(m, backgrounds, extra=0, kappa2=None):
    """Solve for the current response on one octant of the Fermi sphere.
    Returns n, uniform-response value, and added resistivity for each background."""
    half = int(np.ceil(kF * np.sqrt(m / 2) + 6)) + extra
    x, wx = np.polynomial.legendre.leggauss(2 * half)
    x, wx = x[x > 0], wx[x > 0]
    angle = (np.arange(half) + 0.5) * np.pi / (2 * half)
    c, p = [t.ravel() for t in np.meshgrid(x, angle, indexing="ij")]
    s = np.sqrt(1 - c**2)
    unit = np.array([s * np.cos(p), s * np.sin(p), c])
    weight = np.repeat(wx / 2, half) / (4 * half)
    sites = fcc_sites(m, octant=True)
    copies = 2.0 ** (sites > 0).sum(axis=1)
    n = int(copies.sum())
    size = len(c)
    amp = np.empty((2, 2, 2, size, size))
    cosines = [np.cos(kF * np.outer(unit[i], sites[:, i])) for i in range(3)]
    sines = [np.sin(kF * np.outer(unit[i], sites[:, i])) for i in range(3)]
    for parity in itertools.product((0, 1), repeat=3):
        f = np.ones((size, len(sites)))
        for i in range(3):
            f *= sines[i] if parity[i] else cosines[i]
        amp[parity] = (f * copies) @ f.T
    # combine parity classes into amplitudes for the eight mirror images of k'
    for i in range(3):
        view = np.moveaxis(amp, i, 0)
        total = view[0] + view[1]
        view[1] = view[0] - view[1]
        view[0] = total
    if kappa2 is not None:
        mean = quad(lambda q: 4 * q**3 / (q**2 + kappa2)**2, 0, 2 * kF)[0] / (2 * kF)**4
    rate = np.zeros(size)
    operator = np.zeros((size, size))
    for image in itertools.product((0, 1), repeat=3):
        W = amp[image] ** 2 / n
        if kappa2 is not None:
            sign = 1 - 2 * np.array(image)
            q2 = 2 * kF**2 * (1 - (unit.T * sign) @ unit)
            W = W / (q2 + kappa2) ** 2 / mean
        rate += W @ weight
        if image[2] == 0:
            operator -= W
        else:
            operator += W
    del amp
    operator *= weight
    diagonal = np.arange(size)
    operator[diagonal, diagonal] += rate
    uniform = 24 * np.sum(weight * c * (operator @ c))
    added = []
    for b in backgrounds:
        matrix = operator.copy()
        matrix[diagonal, diagonal] += b
        response = np.linalg.solve(matrix, c)
        added.append(1 / (24 * np.sum(weight * c * response)) - b)
    return n, uniform, added


# absolute scale of the random solution
k_si = kF / a
EF = sc.hbar**2 * k_si**2 / (2 * sc.m_e)
vF = sc.hbar * k_si / sc.m_e
atom_density = 4 / a**3
electron_density = valence * atom_density
rate_random = 2 * np.pi / sc.hbar * fraction * U**2 * 3 * valence / (4 * EF)
rho_random = sc.m_e * rate_random / (electron_density * sc.e**2)

# golden rule against the s-wave phase shift of a tiny weak well of equal volume integral
weak = 1e-5
radius = 0.01 / k_si
depth = weak * U / atom_density / (4 * np.pi * radius**3 / 3)
inside = np.sqrt(k_si**2 + 2 * sc.m_e * depth / sc.hbar**2)
shift = np.arctan(k_si / inside * np.tan(inside * radius)) - k_si * radius
cross_section = 4 * np.pi * np.sin(shift)**2 / k_si**2 / weak**2
rate_phase = fraction * atom_density * vF * cross_section
assert abs(rate_phase / rate_random - 1) < 5e-3   # remaining second-order term of the well

# pair interference against direct quadrature
nearest = np.sqrt(0.5)
for k in (kF, kF_mono):
    for r in (nearest, 1.0, np.sqrt(1.5)):
        direct = quad(lambda q: q**3 * np.sinc(q * r / np.pi), 0, 2 * k)[0] * 4 / (2 * k)**4
        assert abs(direct - pair_term(2 * k * r)) < 1e-9
small = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
small_values = [uniform_response(small[:n], kF) for n in (2, 3, 4)]
J_al, J_mono = pair_term(2 * kF * nearest), pair_term(2 * kF_mono * nearest)
assert J_al > 0 > J_mono

# where in momentum transfer does the 13-atom zone gain?
zone13 = fcc_sites(1)
r13 = distances(zone13)
G111 = 2 * np.pi * np.sqrt(3)


def excess(q):
    return 4 * q**3 / (2 * kF)**4 * 2 / 13 * np.sinc(q * r13 / np.pi).sum()


low = quad(excess, 0, G111 / 2)[0]
high = quad(excess, G111 / 2, 2 * kF)[0]
forward_best = max(quad(excess, 0, q)[0] for q in np.linspace(0.2, G111 / 2, 40))
iso13 = uniform_response(zone13, kF)
mono13 = uniform_response(zone13, kF_mono)
assert abs(1 + low + high - iso13) < 1e-8
assert high > 0 and forward_best < 0.5 * high
assert mono13 < 1 < iso13
sphere = (3 * 13 * volume / (4 * np.pi)) ** (1 / 3)
smooth13 = 13 * 4 / (2 * kF)**4 * quad(
    lambda q: q**3 * (3 * spherical_jn(1, q * sphere) / (q * sphere))**2,
    1e-9, 2 * kF, limit=200)[0]

# large-zone limit of the uniform response: Bragg sum against a damped lattice sum
index = np.arange(-4, 5)
hkl = np.array(np.meshgrid(index, index, index)).reshape(3, -1).T
same_parity = np.all(hkl % 2 == hkl[:, :1] % 2, axis=1)
G = 2 * np.pi * np.linalg.norm(hkl[same_parity], axis=1)
G = G[G > 0]
lattice = fcc_sites(800)
r = np.linalg.norm(lattice, axis=1)
r = r[r > 0]
limits = []
for k in (kF, kF_mono):
    bragg = 4 / (2 * k)**4 * 2 * np.pi**2 / volume * G[G < 2 * k].sum()
    damped = 1 + np.sum(pair_term(2 * k * r) * np.exp(-r**2 / 25))
    assert abs(bragg - damped) < 0.025   # damping leaves a small forward peak
    limits.append(bragg)

# full response for growing zones
backgrounds = [0.0, cold_background / rho_random, warm_background / rho_random]
shells = [1, 2, 3, 4, 6, 9, 13, 18, 28, 40]
rows = []
for m in shells:
    n, uniform, added = boltzmann(m, backgrounds)
    rows.append([n, uniform] + added)
    if m <= 9:
        assert abs(uniform - uniform_response(fcc_sites(m), kF)) < 1e-6
    ordered = added + [uniform]
    assert all(ordered[i] <= ordered[i + 1] + 1e-6 for i in range(3))
rows = np.array(rows)
cold = rows[:, 3]
peak = int(np.argmax(cold))
assert cold[0] > 1
assert cold[-1] < cold[peak] - 0.03
assert rows[-1, 1] > 1.1      # the uniform response alone does not produce the fall
finer = boltzmann(shells[-1], [backgrounds[1]], extra=4)[2][0]
grid_shift = finer - cold[-1]
assert abs(grid_shift) < 5e-3

# sizes of neglected effects
kappa2 = 4 * k_si / (np.pi * sc.physical_constants["Bohr radius"][0]) * a**2
screened = boltzmann(1, [backgrounds[1]], kappa2=kappa2)


def zone_radius(n):
    return a * (3 * n * volume / (4 * np.pi)) ** (1 / 3)


def born_phase(n):
    return 2 * zone_radius(n) * U / (sc.hbar * vF)


gap_width = 2 * host_gap_potential * sc.m_e / (sc.hbar**2 * G111 / a)
n_peak, n_last = rows[peak, 0], rows[-1, 0]
bragg_width = [kF / G111 / zone_radius(n) for n in (n_peak, n_last)]
spacing = a * (n_peak * volume / fraction) ** (1 / 3)
total_peak = cold_background + cold[peak] * rho_random
path = vF * sc.m_e / (electron_density * sc.e**2 * total_peak)
micro = 1e8                   # ohm m to micro-ohm cm

print(f"lattice constant {a*1e9:.3f} nm, valence {valence}, solute {100*fraction:.1f} at.%")
print(f"contact strength U {U/sc.e:.2f} eV; Fermi energy {EF/sc.e:.2f} eV")
print(f"kF {k_si*1e-9:.2f} nm^-1; Fermi speed {vF:.3e} m/s")
print(f"nearest distance {nearest*a*1e9:.4f} nm; Q r there {2*kF*nearest:.3f}")
print(f"random solute: rate {rate_random:.3e} s^-1, resistivity {rho_random*micro:.3f} uohm cm")
print(f"random resistivity per at.% {rho_random*micro/(100*fraction):.3f} uohm cm")
print(f"golden-rule rate / phase-shift rate {rate_random/rate_phase:.5f}")
print(f"nearest-pair J: trivalent {J_al:.4f}, monovalent {J_mono:.4f}")
print("uniform response, n = 2, 3, 4: " + ", ".join(f"{v:.4f}" for v in small_values))
print(f"13 atoms, uniform response: trivalent {iso13:.4f}, monovalent {mono13:.4f}")
print(f"13 atoms, change from q below G111/2 {low:+.4f}, above {high:+.4f}")
print(f"13 atoms, largest cumulative forward gain {forward_best:+.4f}")
print(f"13 atoms as structureless sphere: relative resistivity {smooth13:.4f}")
print(f"G111/(2kF): trivalent {G111/(2*kF):.4f}, monovalent {G111/(2*kF_mono):.4f}")
print(f"large-zone uniform limit: trivalent {limits[0]:.4f}, monovalent {limits[1]:.4f}")
print(f"background: cold {cold_background*micro:.2f}, warm {warm_background*micro:.2f} uohm cm")
print(f"background b (random solute = 1): cold {backgrounds[1]:.3f}, warm {backgrounds[2]:.3f}")
print("relative added resistivity (random solution = 1); radius = equal-volume sphere")
print("    n  radius/nm  uniform  b=0     cold    warm")
for n, uniform, none, c_value, w_value in rows:
    print(f"{int(n):5d}  {zone_radius(n)*1e9:8.3f}  {uniform:.4f}  {none:.4f}  "
          f"{c_value:.4f}  {w_value:.4f}")
print(f"cold peak among computed sizes: n {int(n_peak)}, relative value {cold[peak]:.4f}")
print(f"cold total, random solution {(cold_background+rho_random)*micro:.3f} uohm cm")
print(f"cold total, peak {total_peak*micro:.3f} uohm cm")
print(f"cold total, largest zone {(cold_background+cold[-1]*rho_random)*micro:.3f} uohm cm")
print(f"finer angular grid shifts largest-zone cold value by {grid_shift:+.1e}")
print(f"Thomas-Fermi range, 13 atoms: uniform {screened[1]:.4f}, cold {screened[2][0]:.4f}")
print(f"Thomas-Fermi screening length {a/np.sqrt(kappa2)*1e9:.4f} nm")
print(f"phase across zone: 13 atoms {born_phase(13):.3f}, peak {born_phase(n_peak):.3f}, "
      f"largest {born_phase(n_last):.3f} rad")
print(f"host potential component (rough) {host_gap_potential/sc.e:.2f} eV")
print(f"half-width in k of host gap mixing {gap_width*1e-9:.3f} nm^-1")
print(f"zone Bragg half-width scale: peak {bragg_width[0]*1e-9:.3f}, "
      f"largest {bragg_width[1]*1e-9:.3f} nm^-1")
print(f"at peak: zone spacing {spacing*1e9:.2f} nm, mean free path {path*1e9:.1f} nm")
print("verified")
```

Output:

```
lattice constant 0.405 nm, valence 3, solute 4.0 at.%
contact strength U 0.70 eV; Fermi energy 11.65 eV
kF 17.49 nm^-1; Fermi speed 2.025e+06 m/s
nearest distance 0.2864 nm; Q r there 10.016
random solute: rate 3.613e+13 s^-1, resistivity 0.710 uohm cm
random resistivity per at.% 0.177 uohm cm
golden-rule rate / phase-shift rate 0.99902
nearest-pair J: trivalent 0.0272, monovalent -0.0515
uniform response, n = 2, 3, 4: 1.0272, 1.0544, 1.0816
13 atoms, uniform response: trivalent 1.1444, monovalent 0.6777
13 atoms, change from q below G111/2 -0.0050, above +0.1494
13 atoms, largest cumulative forward gain +0.0096
13 atoms as structureless sphere: relative resistivity 0.0234
G111/(2kF): trivalent 0.7683, monovalent 1.1080
large-zone uniform limit: trivalent 1.2743, monovalent 0.0000
background: cold 0.30, warm 2.70 uohm cm
background b (random solute = 1): cold 0.423, warm 3.804
relative added resistivity (random solution = 1); radius = equal-volume sphere
    n  radius/nm  uniform  b=0     cold    warm
   13     0.372  1.1444  1.0087  1.0551  1.1200
   19     0.422  1.1787  0.9872  1.0522  1.1434
   43     0.554  1.2010  0.8325  0.9545  1.1293
   55     0.602  1.2196  0.7974  0.9336  1.1340
   87     0.701  1.2133  0.7056  0.8605  1.1017
  177     0.889  1.2326  0.5908  0.7732  1.0751
  321     1.084  1.2429  0.5064  0.6995  1.0430
  459     1.221  1.2461  0.4620  0.6580  1.0204
  935     1.548  1.2545  0.3683  0.5740  0.9719
 1505     1.814  1.2571  0.3164  0.5208  0.9331
cold peak among computed sizes: n 13, relative value 1.0551
cold total, random solution 1.010 uohm cm
cold total, peak 1.049 uohm cm
cold total, largest zone 0.670 uohm cm
finer angular grid shifts largest-zone cold value by +2.4e-06
Thomas-Fermi range, 13 atoms: uniform 1.0384, cold 0.9987
Thomas-Fermi screening length 0.0487 nm
phase across zone: 13 atoms 0.391, peak 0.391, largest 1.906 rad
host potential component (rough) 0.50 eV
half-width in k of host gap mixing 0.488 nm^-1
zone Bragg half-width scale: peak 1.749, largest 0.359 nm^-1
at peak: zone spacing 1.75 nm, mean free path 37.9 nm
verified
```
